# Scheduling Minority Oxide Cycles with an Integer Error Accumulator: test program

```python
"""Integer error-accumulation scheduler for two-oxide atomic layer deposition.

Result under test: add p to an integer accumulator before every cycle; when it
reaches q, run a minority cycle and subtract q. The minority count M_n then
stays within one cycle of n*p/q for every n, and within floor(q/2)/q if the
accumulator starts at floor(q/2). For p/q in lowest terms, no schedule has a
smaller largest error than floor(q/2)/q.

Symbols: p/q target minority-cycle fraction; M_n minority cycles in the first n;
a, b, c, d cations per nm^2 added by one cycle of minority on host, host on
minority, host on host, minority on minority; x minority cation fraction.
"""
from fractions import Fraction as Fr
from itertools import product
from math import gcd, sqrt
import numpy as np


def run_scheduler(p, q, start, cycles):
    """Return the 0/1 schedule (1 = minority) and the accumulator history."""
    accumulator, schedule, history = start, [], []
    for _ in range(cycles):
        accumulator += p
        pulse = int(accumulator >= q)
        accumulator -= q * pulse
        schedule.append(pulse)
        history.append(accumulator)
    return schedule, history


def grow(schedule, a, b, c, d):
    """Deposit cycle by cycle; return cumulative minority and host cations."""
    gain = {(0, 1): a, (1, 0): b, (0, 0): c, (1, 1): d}
    previous, minority, host = 0, Fr(0), Fr(0)
    record = []
    for kind in schedule:
        amount = gain[(previous, kind)]
        if kind:
            minority += amount
        else:
            host += amount
        record.append((minority, host))
        previous = kind
    return record


def count_errors(schedule, fraction):
    """Cumulative minority count minus its target after every cycle."""
    total, errors = 0, []
    for n, kind in enumerate(schedule, 1):
        total += kind
        errors.append(total - n * fraction)
    return errors


def largest(values):
    return max(abs(v) for v in values)


def cycle_fraction(x, a, b, c):
    return x * c / (a - x * (a + b - 2 * c))


# Count bounds, closed form, window balance, spacing and period
fractions_tested = 0
for q in range(2, 26):
    for p in range(1, q):
        if gcd(p, q) != 1:
            continue
        fractions_tested += 1
        numbers = np.arange(1, 3 * q + 1)
        for start in range(q):
            sched = np.array(run_scheduler(p, q, start, 3 * q)[0])
            counts = np.cumsum(sched)
            scaled_error = q * counts - p * numbers
            assert np.all(np.abs(scaled_error) < q)
            assert np.array_equal(counts, (numbers * p + start) // q)
            if start == 0:
                assert scaled_error.max() == 0
                assert scaled_error.min() == -(q - 1)
            if start == q // 2:
                assert np.abs(scaled_error).max() == q // 2
                assert np.array_equal(sched[:q], sched[q:2 * q])
                padded = np.concatenate(([0], counts))
                for length in range(1, q + 1):
                    inside = padded[length:] - padded[:-length]
                    assert inside.min() >= length * p // q
                    assert inside.max() <= -(-length * p // q)
                spacings = set(np.diff(np.flatnonzero(sched)).tolist())
                assert spacings <= {q // p, -(-q // p)}
        block = [0] * (q - p) + [1] * p
        assert largest(count_errors(block * 2, Fr(p, q))) == Fr(p * (q - p), q)

# Optimality: exhaustive search over every possible schedule of one period
schedules_searched = 0
for q in range(2, 10):
    for p in range(1, q):
        if gcd(p, q) != 1:
            continue
        best = q * q
        for candidate in product((0, 1), repeat=q):
            schedules_searched += 1
            total, worst = 0, 0
            for n, kind in enumerate(candidate, 1):
                total += kind
                worst = max(worst, abs(q * total - n * p))
            best = min(best, worst)
        assert best == q // 2

# Composition law and its error during growth, against cycle-by-cycle growth
rng = np.random.default_rng(4)
for q in range(2, 20):
    for p in range(1, q // 2 + 1):
        if gcd(p, q) != 1:
            continue
        ta, tb, tc, td = (Fr(int(v), 10) for v in rng.integers(10, 40, 4))
        sched = run_scheduler(p, q, q // 2, 3 * q)[0]
        film = grow(sched, ta, tb, tc, td)
        x_period = film[q - 1][0] / sum(film[q - 1])
        assert cycle_fraction(x_period, ta, tb, tc) == Fr(p, q)
        slope = ta - x_period * (ta + tb - 2 * tc)
        assert slope > 0
        deltas = count_errors(sched, Fr(p, q))
        for kind, delta, (m_cat, h_cat) in zip(sched, deltas, film):
            total_cat = m_cat + h_cat
            predicted = (slope * delta - x_period * (tc - tb) * kind) / total_cat
            assert m_cat / total_cat - x_period == predicted
            limit = (slope / 2 + x_period * abs(tc - tb)) / total_cat
            assert abs(predicted) <= limit

# Real-valued targets with the denominator equal to the run length
for target in rng.uniform(0.0, 1.0, 300):
    run = int(rng.integers(20, 400))
    sched = run_scheduler(int(round(target * run)), run, run // 2, run)[0]
    assert largest(count_errors(sched, target)) <= 1 + 1e-9  # float rounding

# Worked example
a, b, c, d = Fr(2), Fr(5, 2), Fr(3), Fr(12, 5)
x_target = Fr(1, 5)
f = cycle_fraction(x_target, a, b, c)
p, q = f.numerator, f.denominator
kappa = a - x_target * (a + b - 2 * c)
N = 200
centred, history = run_scheduler(p, q, q // 2, N)
zero_start = run_scheduler(p, q, 0, N)[0]
block = (([0] * (q - p) + [1] * p) * (N // q + 1))[:N]
step = round(q / p)
fixed = [int(n % step == 0) for n in range(1, N + 1)]


def repeating_composition(schedule, period):
    """Minority cation fraction of the second period."""
    film = grow(schedule[:2 * period], a, b, c, d)
    m_cat = film[-1][0] - film[period - 1][0]
    h_cat = film[-1][1] - film[period - 1][1]
    return m_cat / (m_cat + h_cat)


x_even = repeating_composition(centred, q)
x_block = repeating_composition(block, q)
x_fixed = repeating_composition(fixed, step)
assert x_even == x_target
assert x_block != x_target and x_fixed != x_target
err_centred = count_errors(centred, f)
err_zero = count_errors(zero_start, f)
err_block = count_errors(block, f)
err_fixed = count_errors(fixed, f)
assert largest(err_centred) <= Fr(1, 2) and largest(err_zero) < 1
assert largest(err_block) > 1 and largest(err_fixed) > 1
drift_fixed = N * (Fr(1, step) - f)
assert abs(err_fixed[-1] - drift_fixed) < 1

print("fractions p/q tested:", fractions_tested)
print("schedules searched for optimality:", schedules_searched)
print(f"a, b, c, d = {float(a)}, {float(b)}, {float(c)}, {float(d)} cations/nm^2")
print(f"target minority cation fraction x = {float(x_target):.4f}")
print(f"kappa = {float(kappa):.4f} cations/nm^2")
print(f"cycle fraction f = {p}/{q} = {float(f):.5f}")
print("centred start value e_0 =", q // 2)
print("cycle n, accumulator after cycle, type, M_n, count error (cycles)")
for n in range(1, 11):
    label = "M" if centred[n - 1] else "H"
    print(f"  {n:2d} {history[n-1]:3d} {label} {sum(centred[:n])}"
          f" {float(err_centred[n-1]):+.4f}")
print("one period:", "".join("HM"[k] for k in centred[:q]))
gaps = np.diff(np.flatnonzero(centred[:2 * q]))[:p]
print("successive minority spacings (cycles):", gaps.tolist())
print("largest count error over", N, "cycles (cycles):")
print(f"  centred start  {float(largest(err_centred)):.4f}")
print(f"  zero start     {float(largest(err_zero)):.4f}")
print(f"  block recipe   {float(largest(err_block)):.4f}")
print(f"  every {step}th cycle {float(largest(err_fixed)):.4f}")
print(f"target count after {N} cycles = {float(N*f):.4f}")
print(f"centred count after {N} cycles = {sum(centred)}")
print(f"every-{step}th count after {N} cycles = {sum(fixed)}")
print(f"repeating-period x, even schedule = {float(x_even):.5f}")
print(f"repeating-period x, block recipe = {float(x_block):.5f}")
print(f"repeating-period x, every {step}th = {float(x_fixed):.5f}")
film = grow(centred, a, b, c, d)
print("n, total cations/nm^2, x_n, x_n - x, bound on |x_n - x|")
for n in (10, 50, 100, 200):
    m_cat, h_cat = film[n - 1]
    total_cat = m_cat + h_cat
    x_n = m_cat / total_cat
    bound = (kappa / 2 + x_target * abs(c - b)) / total_cat
    assert abs(x_n - x_target) <= bound
    print(f"  {n:3d} {float(total_cat):6.1f} {float(x_n):.5f}"
          f" {float(x_n - x_target):+.5f} {float(bound):.5f}")

# A cycle fraction that is not rational
f_real, long_run = sqrt(2) / 5, 2000
coarse_p, coarse_q = 2, 7
fine_p = int(round(f_real * long_run))
coarse = run_scheduler(coarse_p, coarse_q, coarse_q // 2, long_run)[0]
fine = run_scheduler(fine_p, long_run, long_run // 2, long_run)[0]
coarse_error = largest(count_errors(coarse, f_real))
fine_error = largest(count_errors(fine, f_real))
coarse_drift = long_run * abs(f_real - coarse_p / coarse_q)
fine_drift = long_run * abs(f_real - fine_p / long_run)
assert coarse_error > 1 and abs(coarse_error - coarse_drift) <= 0.5 + 1e-9
assert fine_error <= 1
print(f"real-valued cycle fraction = {f_real:.6f}, run = {long_run} cycles")
print(f"coarse {coarse_p}/{coarse_q}: drift {coarse_drift:.4f},"
      f" largest error {coarse_error:.4f} cycles")
print(f"fine {fine_p}/{long_run}: drift {fine_drift:.4f},"
      f" largest error {fine_error:.4f} cycles")
print("finished without a failed check")
```

It prints:

```
fractions p/q tested: 199
schedules searched for optimality: 5172
a, b, c, d = 2.0, 2.5, 3.0, 2.4 cations/nm^2
target minority cation fraction x = 0.2000
kappa = 2.3000 cations/nm^2
cycle fraction f = 6/23 = 0.26087
centred start value e_0 = 11
cycle n, accumulator after cycle, type, M_n, count error (cycles)
   1  17 H 0 -0.2609
   2   0 M 1 +0.4783
   3   6 H 1 +0.2174
   4  12 H 1 -0.0435
   5  18 H 1 -0.3043
   6   1 M 2 +0.4348
   7   7 H 2 +0.1739
   8  13 H 2 -0.0870
   9  19 H 2 -0.3478
  10   2 M 3 +0.3913
one period: HMHHHMHHHMHHHMHHHMHHHMH
successive minority spacings (cycles): [4, 4, 4, 4, 4, 3]
largest count error over 200 cycles (cycles):
  centred start  0.4783
  zero start     0.9565
  block recipe   4.4348
  every 4th cycle 2.9130
target count after 200 cycles = 52.1739
centred count after 200 cycles = 52
every-4th count after 200 cycles = 50
repeating-period x, even schedule = 0.20000
repeating-period x, block recipe = 0.21705
repeating-period x, every 4th = 0.19048
n, total cations/nm^2, x_n, x_n - x, bound on |x_n - x|
   10   26.0 0.23077 +0.03077 0.04808
   50  130.5 0.19923 -0.00077 0.00958
  100  261.0 0.19923 -0.00077 0.00479
  200  522.0 0.19923 -0.00077 0.00239
real-valued cycle fraction = 0.282843, run = 2000 cycles
coarse 2/7: drift 5.7431, largest error 6.1631 cycles
fine 566/2000: drift 0.3146, largest error 0.7999 cycles
finished without a failed check
```
